# Where the Field-Induced First-Order Line of a Hafnia-Type Ferroelectric Ends: test program

```python
# Result under test: for E = alpha*P + beta*P^3 + gamma*P^5, beta < 0 < gamma,
# the first-order line at E > 0 starts at alpha = 3 beta^2/(16 gamma), E = 0,
# and ends at alpha = 9 beta^2/(20 gamma).
# P: polarization (uC/cm2), E: field (MV/cm), g: free energy density (J/cm3).
# alpha, beta, gamma: Landau coefficients in MV/cm per (uC/cm2)^1, ^3, ^5.
# Coexisting phases P1 < P2 have mean s and product m; b = |beta|/gamma.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq


def field(P, alpha, beta, gamma):
    return alpha * P + beta * P**3 + gamma * P**5


def energy(P, alpha, beta, gamma):
    return alpha * P**2 / 2 + beta * P**4 / 4 + gamma * P**6 / 6


def stable_polarization(E, alpha, beta, gamma):
    # The global minimum is a real root. Real parts of complex roots are
    # harmless trial points, since none can lie below the global minimum.
    trial = np.roots([gamma, 0, beta, 0, alpha, -E]).real
    return trial[np.argmin(energy(trial, alpha, beta, gamma) - E * trial)]


def find_jump(alpha, beta, gamma):
    """Largest jump of the stable state at E > 0, by search and halving."""
    unit = beta**2 / gamma * np.sqrt(-beta / gamma)
    fields = np.linspace(1e-10, 0.3, 201) * unit
    states = np.array([stable_polarization(E, alpha, beta, gamma)
                       for E in fields])
    i = np.argmax(np.diff(states))
    low, high, P_low, P_high = fields[i], fields[i+1], states[i], states[i+1]
    for _ in range(36):
        mid = (low + high) / 2
        P_mid = stable_polarization(mid, alpha, beta, gamma)
        if P_mid - P_low > P_high - P_mid:
            high, P_high = mid, P_mid
        else:
            low, P_low = mid, P_mid
    return (low + high) / 2, P_low, P_high


def switch_point(condition, left, right):
    """Argument at which a yes/no condition changes."""
    at_left = condition(left)
    assert at_left != condition(right)
    for _ in range(24):
        mid = (left + right) / 2
        if condition(mid) == at_left:
            left = mid
        else:
            right = mid
    return (left + right) / 2


def coexistence(alpha, beta, gamma):
    """Derived closed form of the first-order line."""
    b = -beta / gamma
    ratio = alpha * gamma / beta**2
    s2 = b * 9 / 80 * (1 + np.sqrt(1 - 80 / 9 * (0.25 - ratio)))
    s, m = np.sqrt(s2), 8 * s2 / 3 - b / 2
    half = np.sqrt(s2 - m)
    return 8 * gamma / 3 * s**3 * m, s - half, s + half


def loop_fields(alpha, beta, gamma):
    """Derived forward and return fields of the ideal loop."""
    root = np.sqrt(9 * beta**2 - 20 * alpha * gamma)
    P = np.sqrt((-3 * beta + np.array([-root, root])) / (10 * gamma))
    return field(P, alpha, beta, gamma)


def scanned_loop_fields(alpha, beta, gamma):
    P = np.linspace(0, 1.2 * np.sqrt(-beta / gamma), 200001)
    E = field(P, alpha, beta, gamma)
    falling = np.where(np.diff(E) < 0)[0]
    return np.array([E[falling[0]], E[falling[-1] + 1]])


# Example inputs
beta, gamma = -2.0e-3, 4.5e-6
alpha_300, alpha_slope = 0.30, 1.0e-3
thickness_nm = 8.0
b = -beta / gamma
scale = beta**2 / gamma
alpha_start, alpha_end = 3 * scale / 16, 9 * scale / 20
P_end = np.sqrt(3 * b / 10)
E_end = 6 * scale / 25 * P_end


def alpha_at(T):
    return alpha_300 + alpha_slope * (T - 300)


def temperature_of(alpha):
    return 300 + (alpha - alpha_300) / alpha_slope


# Both ends of the line from direct minimization, for two parameter sets.
# A finite detection threshold places the end low by about 1e-5 of the scale.
found = []
for be, ga in [(beta, gamma), (-3.0, 0.7)]:
    sc, width = be**2 / ga, np.sqrt(-be / ga)

    def jumps(ratio, threshold):
        E, P1, P2 = find_jump(ratio * sc, be, ga)
        return P2 - P1 > threshold * width

    end = switch_point(lambda r: jumps(r, 0.005), 0.35, 0.60)
    start = switch_point(lambda r: jumps(r, 0.1), 0.10, 0.30)
    assert abs(end - 9 / 20) < 4e-5
    assert abs(start - 3 / 16) < 1e-6
    found.append((start, end))

# Polarization and field at the end, from the search just below it.
E_near, P1_near, P2_near = find_jump(alpha_end - 1e-4, beta, gamma)
assert abs((P1_near + P2_near) / 2 - P_end) < 5e-3
assert abs(E_near + 1e-4 * P_end - E_end) < 1e-5

# The closed-form line against direct minimization.
for alpha in [0.18, 0.22, 0.30, 0.36, 0.39]:
    searched = np.array(find_jump(alpha, beta, gamma))
    derived = np.array(coexistence(alpha, beta, gamma))
    assert np.all(np.abs(searched - derived) < 1e-6)

# Factorized excess energy: it may differ from g - E*P only by a constant.
P_, s_, b_, g_ = sp.symbols('P s b gamma', positive=True)
m_ = sp.Rational(8, 3) * s_**2 - b_ / 2
a_ = g_ * (sp.Rational(80, 9) * s_**4 - 2 * b_ * s_**2 + b_**2 / 4)
E_ = sp.Rational(8, 3) * g_ * s_**3 * m_
excess = g_ / 6 * (P_**2 - 2*s_*P_ + m_)**2 * ((P_ + 2*s_)**2 + m_)
slope_difference = sp.diff(excess, P_) - (a_*P_ - b_*g_*P_**3 + g_*P_**5 - E_)
assert sp.expand(slope_difference) == 0

# Slope of the line and closing of the jump near the end.
h = 1e-4
line_slope = (find_jump(alpha_300 + h, beta, gamma)[0]
              - find_jump(alpha_300 - h, beta, gamma)[0]) / (2 * h)
E_t, P1, P2 = coexistence(alpha_300, beta, gamma)
assert abs(line_slope / ((P1 + P2) / 2) - 1) < 1e-4
gap = 4e-4
_, Pa, Pb = find_jump(alpha_end - gap, beta, gamma)
assert abs((Pb - Pa) / np.sqrt(2 * gap / -beta) - 1) < 2e-3

# Metastability limits and the condition for a double loop.
for alpha in [0.20, 0.30, 0.38]:
    assert np.allclose(scanned_loop_fields(alpha, beta, gamma),
                       loop_fields(alpha, beta, gamma), atol=1e-6)
alpha_double = brentq(lambda a: scanned_loop_fields(a, beta, gamma)[1],
                      0.15, 0.35)
assert abs(alpha_double - scale / 4) < 1e-6

# Neglected effect: interfacial dielectric layer in series with the film.
layer_nm, layer_eps = 0.5, 30.0
unit_alpha = 1e8 / 1e-2          # V m/C in one MV/cm per uC/cm2
thin = layer_nm / thickness_nm
layer_alpha = thin / (const.epsilon_0 * layer_eps) / unit_alpha
stretch = 1 + thin / layer_eps
alpha_end_layer = alpha_end - layer_alpha / stretch
P_grid = np.linspace(0, 25, 20001)


def applied_curve_falls(alpha):
    E_film = field(P_grid, alpha, beta, gamma) * 1e8
    displacement = const.epsilon_0 * E_film + P_grid * 1e-2
    E_layer = displacement / (const.epsilon_0 * layer_eps)
    return bool(np.any(np.diff(E_film + thin * E_layer) < 0))


assert abs(switch_point(applied_curve_falls, 0.3, 0.5)
           - alpha_end_layer) < 1e-5

# Neglected effect: a change of beta by five percent.
beta_change = 0.05
T_end = temperature_of(alpha_end)
T_end_beta = temperature_of(9 * (beta * (1 - beta_change))**2 / (20 * gamma))

# Neglected effect: thermal activation of one whole grain at coexistence.
grain_cm3 = (thickness_nm * 1e-7)**3


def barrier_joule(T):
    alpha = alpha_at(T)
    E, Pl, Ph = coexistence(alpha, beta, gamma)
    P = np.linspace(Pl, Ph, 2001)
    tilted = energy(P, alpha, beta, gamma) - E * P
    return (tilted.max() - tilted[0]) * grain_cm3


T_smear = brentq(lambda T: barrier_joule(T) - const.k * T, 300, T_end - 0.5)

# Neglected effect: heating, estimated as latent heat over heat capacity.
heat_capacity = 2.7              # J/(cm3 K), rough
entropy_drop = alpha_slope * (P2**2 - P1**2) / 2
heating = 300 * entropy_drop / heat_capacity

# Neglected effects: breakdown, tilted polar axis, tunnelling.
breakdown = 4.0                  # MV/cm, rough
tilt_deg = 45.0
E_tilt = E_end / np.cos(np.radians(tilt_deg))
barrier_eV, mass_ratio = 2.0, 0.2
phi, mass = barrier_eV * const.e, mass_ratio * const.m_e
force = const.e * E_end * 1e8
x_exit = min(thickness_nm * 1e-9, phi / force)
action = quad(lambda u: 2 * x_exit / const.hbar * np.sqrt(
    2 * mass * max(phi - force * x_exit * u, 0.0)), 0, 1)[0]
J_tunnel = (const.e * force**2 / (16 * np.pi**2 * const.hbar * phi)
            * const.m_e / mass * np.exp(-action)) * 1e-4
leaked = J_tunnel * 1e-6 * 1e6   # uC/cm2 in a pulse of 1 us

print(f"beta = {beta:.4f} (MV/cm)/(uC/cm2)^3")
print(f"gamma = {gamma:.2e} (MV/cm)/(uC/cm2)^5")
print(f"alpha at 300 K = {alpha_300:.3f} (MV/cm)/(uC/cm2)")
print(f"alpha slope = {alpha_slope:.4f} (MV/cm)/(uC/cm2)/K")
print(f"film thickness = {thickness_nm:.1f} nm")
chi = 1 / (const.epsilon_0 * alpha_300 * unit_alpha)
print(f"zero-field susceptibility at 300 K = {chi:.1f} (no unit)")
print(f"beta^2/gamma = {scale:.4f} (MV/cm)/(uC/cm2)")
for label, (start, end) in zip(["example", "second set"], found):
    print(f"searched start, {label} = {start:.6f} beta^2/gamma")
    print(f"searched end, {label} = {end:.6f} beta^2/gamma")
print(f"alpha at start = {alpha_start:.4f} (MV/cm)/(uC/cm2)")
print(f"alpha at double-loop onset = {scale/4:.4f} (MV/cm)/(uC/cm2)")
print(f"alpha at end = {alpha_end:.4f} (MV/cm)/(uC/cm2)")
print(f"temperature at start = {temperature_of(alpha_start):.1f} K")
print(f"temperature at double-loop onset = {temperature_of(scale/4):.1f} K")
print(f"temperature at end = {T_end:.1f} K")
print(f"polarization at end = {P_end:.2f} uC/cm2")
print(f"field at end = {E_end:.3f} MV/cm")
print(f"film voltage at end = {E_end * thickness_nm * 0.1:.2f} V")
for T in [300.0, 358.15]:
    E_T, P_l, P_h = coexistence(alpha_at(T), beta, gamma)
    forward, back = loop_fields(alpha_at(T), beta, gamma)
    print(f"{T:.2f} K: coexistence field = {E_T:.3f} MV/cm")
    print(f"{T:.2f} K: lower polarization = {P_l:.2f} uC/cm2")
    print(f"{T:.2f} K: upper polarization = {P_h:.2f} uC/cm2")
    print(f"{T:.2f} K: forward switching field = {forward:.3f} MV/cm")
    print(f"{T:.2f} K: return switching field = {back:.3f} MV/cm")
print(f"searched line slope at 300 K = {line_slope:.3f} uC/cm2")
print(f"assumed change of |beta| = {-100 * beta_change:.0f} %")
print(f"shift of end by that change = {T_end_beta - T_end:.1f} K")
print(f"layer thickness = {layer_nm:.1f} nm, permittivity = {layer_eps:.0f}")
print(f"shift of end by layer = {temperature_of(alpha_end_layer)-T_end:.1f} K")
print(f"end field with axis tilted {tilt_deg:.0f} deg = {E_tilt:.2f} MV/cm")
print(f"rough breakdown field = {breakdown:.1f} MV/cm")
print(f"end field / breakdown field = {E_end / breakdown:.2f}")
print(f"rough heat capacity = {heat_capacity:.1f} J/(cm3 K)")
print(f"entropy drop at 300 K jump = {entropy_drop:.4f} J/(cm3 K)")
print(f"latent heat / heat capacity at 300 K jump = {heating:.1f} K")
print(f"grain barrier at 300 K = {barrier_joule(300)/const.e:.2f} eV")
print(f"grain barrier / kT = {barrier_joule(300)/(const.k*300):.0f}")
print(f"grain barrier equals kT at {T_smear:.1f} K")
print(f"tunnel barrier = {barrier_eV:.1f} eV, mass = {mass_ratio:.1f} m_e")
print(f"rough zero-temperature tunnel current at end field = {J_tunnel:.1e} A/cm2")
print(f"rough zero-temperature tunnel charge in 1 us = {leaked:.1e} uC/cm2")
print("no test failed")
```

Printed output:

```
beta = -0.0020 (MV/cm)/(uC/cm2)^3
gamma = 4.50e-06 (MV/cm)/(uC/cm2)^5
alpha at 300 K = 0.300 (MV/cm)/(uC/cm2)
alpha slope = 0.0010 (MV/cm)/(uC/cm2)/K
film thickness = 8.0 nm
zero-field susceptibility at 300 K = 37.6 (no unit)
beta^2/gamma = 0.8889 (MV/cm)/(uC/cm2)
searched start, example = 0.187500 beta^2/gamma
searched end, example = 0.449987 beta^2/gamma
searched start, second set = 0.187500 beta^2/gamma
searched end, second set = 0.449987 beta^2/gamma
alpha at start = 0.1667 (MV/cm)/(uC/cm2)
alpha at double-loop onset = 0.2222 (MV/cm)/(uC/cm2)
alpha at end = 0.4000 (MV/cm)/(uC/cm2)
temperature at start = 166.7 K
temperature at double-loop onset = 222.2 K
temperature at end = 400.0 K
polarization at end = 11.55 uC/cm2
field at end = 2.463 MV/cm
film voltage at end = 1.97 V
300.00 K: coexistence field = 1.344 MV/cm
300.00 K: lower polarization = 5.53 uC/cm2
300.00 K: upper polarization = 16.07 uC/cm2
300.00 K: forward switching field = 1.524 MV/cm
300.00 K: return switching field = 1.131 MV/cm
358.15 K: coexistence field = 1.986 MV/cm
358.15 K: lower polarization = 7.96 uC/cm2
358.15 K: upper polarization = 14.56 uC/cm2
358.15 K: forward switching field = 2.036 MV/cm
358.15 K: return switching field = 1.931 MV/cm
searched line slope at 300 K = 10.801 uC/cm2
assumed change of |beta| = -5 %
shift of end by that change = -39.0 K
layer thickness = 0.5 nm, permittivity = 30
shift of end by layer = -23.5 K
end field with axis tilted 45 deg = 3.48 MV/cm
rough breakdown field = 4.0 MV/cm
end field / breakdown field = 0.62
rough heat capacity = 2.7 J/(cm3 K)
entropy drop at 300 K jump = 0.1139 J/(cm3 K)
latent heat / heat capacity at 300 K jump = 12.7 K
grain barrier at 300 K = 2.13 eV
grain barrier / kT = 82
grain barrier equals kT at 387.1 K
tunnel barrier = 2.0 eV, mass = 0.2 m_e
rough zero-temperature tunnel current at end field = 1.5e-08 A/cm2
rough zero-temperature tunnel charge in 1 us = 1.5e-08 uC/cm2
no test failed
```
